**Electron counts, bonds and gaps under the 8−N rule**

The program examines the rule $c=8-N$, where $N$ is the mean number of valence s and p electrons per atom and $c$ is the mean number of bonds per atom. It obtains the valence counts from shell filling and finds $c=2$ for Se, 3 for As and 3 for GeTe. On a 216-site lattice of p orbitals, it asserts that the diagonalized energies agree with the derived energy laws and are lowest at $c=8-N$ among the four networks it builds, one each with zero, one, two and three bonds per atom, in which each p orbital takes part in at most one bond. It also asserts that five electrons give a gap in the threefold network and six in the twofold one, and that exchanging the counts closes both gaps. A separate Bloch calculation confirms the twofold gap. A search over bond tallies shows that GeTe with only Ge–Te bonds has threefold Ge and Te, while fourfold Ge with twofold Te needs at least as many Ge–Ge bonds as Ge atoms, which is an average of two such bonds at each Ge. For N₂, a restricted Hartree–Fock calculation in the STO-3G basis gives a Mayer bond order of 3.0000 with one neighbour per atom. The minimal basis and the symmetry fix this value, so it illustrates that $c$ counts bonds and not neighbours, but is not evidence for the rule.

## Check in Python

```python
"""
Result under test: the 8-N rule, mean bonds per atom c = 8 - N.
N is the mean number of valence s and p electrons per atom. The rule assumes
octets, two-centre pair bonds and lone pairs. It gives Se 2, As 3, GeTe 3.

Model: three p orbitals per site of a cubic lattice; the s pair is filled.
t: hopping in a strong bond, w: hopping in a weak contact,
C: repulsion cost per strong bond, d: site energy +d (Ge-like), -d (Te-like).
All model energies are in hartree. Only sigma overlap of p orbitals is kept.
"""
from itertools import product
import numpy as np
from scipy.constants import physical_constants
from pyscf import gto, scf
from pyscf.data.elements import charge

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
t, w, C, d = 0.08, 0.03, 0.04, 0.03
L = 6
sites = list(product(range(L), repeat=3))
index = {site: i for i, site in enumerate(sites)}
n_sites = len(sites)


def valence_electrons(symbol):
    """Fill shells in the n+l order; count s and p electrons of the outer shell."""
    left = charge(symbol)
    shells = sorted(((n, l) for n in range(1, 8) for l in range(n)),
                    key=lambda q: (q[0] + q[1], q[0]))
    filled = {}
    for n, l in shells:
        put = min(left, 2 * (2 * l + 1))
        if put:
            filled[(n, l)] = put
        left -= put
    outer = max(n for n, l in filled)
    return filled.get((outer, 0), 0) + filled.get((outer, 1), 0)


def neighbour(site, axis):
    moved = list(site)
    moved[axis] = (moved[axis] + 1) % L
    return tuple(moved)


def strong_bonds(c):
    """Bonds (site, axis) of a network: 1 pairs, 2 helices, 3 layers."""
    if c == 0:
        return set()
    if c == 2:
        return {(s, sum(s) % 3) for s in sites}
    return {(s, a) for s in sites if sum(s) % 2 == 0 for a in range(c)}


def coordination(bonds):
    degree = np.zeros(n_sites, dtype=int)
    for s, a in bonds:
        degree[index[s]] += 1
        degree[index[neighbour(s, a)]] += 1
    return degree


def levels(c, weak, split=0.0, boundary=1):
    """All p levels, periodic (boundary=1) or antiperiodic (boundary=-1)."""
    bonds = strong_bonds(c)
    found = []
    for axis in range(3):
        H = np.diag([split * (-1) ** sum(s) for s in sites]).astype(float)
        for s in sites:
            i, j = index[s], index[neighbour(s, axis)]
            hop = t if (s, axis) in bonds else weak
            if s[axis] == L - 1:
                hop *= boundary
            H[i, j] += hop
            H[j, i] += hop
        found.append(np.linalg.eigvalsh(H))
    return np.sort(np.concatenate(found))


def gap(c, N, weak, split=0.0):
    occupied = round((N - 2) * n_sites / 2)
    spectra = [levels(c, weak, split, b) for b in (1, -1)]
    return (min(e[occupied] for e in spectra)
            - max(e[occupied - 1] for e in spectra))


def energy_per_atom(c, N, split=0.0):
    occupied = round((N - 2) * n_sites / 2)
    band = 2 * levels(c, 0.0, split)[:occupied].sum()
    return (band + C * len(strong_bonds(c))) / n_sites


# Valence counts and the rule
val = {x: valence_electrons(x) for x in ("Ge", "As", "Se", "Te")}
mean = {"Se": val["Se"], "As": val["As"], "GeTe": (val["Ge"] + val["Te"]) / 2}
rule = {name: 8 - N for name, N in mean.items()}
for x, v in val.items():
    print(f"{x} valence electrons: {v}")
for name in mean:
    print(f"{name}: mean N = {mean[name]:g}, bonds per atom = {rule[name]:g}")

# The lattice networks have the coordination they are meant to have
for c in range(4):
    assert np.all(coordination(strong_bonds(c)) == c)
assert all((sum(s) + sum(neighbour(s, a))) % 2 == 1
           for s, a in strong_bonds(3))

print(f"Model t = {t}, w = {w}, C = {C}, d = {d} hartree; sites: {n_sites}")

# Energy against coordination: diagonalization against the derived law
for N in (5, 6, 7):
    E = [energy_per_atom(c, N) for c in range(4)]
    law = [-t * min(c, 8 - N) + C * c / 2 for c in range(4)]
    assert np.allclose(E, law, atol=1e-10)
    assert int(np.argmin(E)) == 8 - N
    print(f"N={N}: E/atom for c=0,1,2,3 (hartree): "
          + ", ".join(f"{x:.4f}" for x in E))

E_binary = [energy_per_atom(c, mean["GeTe"], d) for c in range(4)]
root = np.hypot(d, t)
law = [-c * root - (3 - c) * d + C * c / 2 for c in range(4)]
assert np.allclose(E_binary, law, atol=1e-10)
assert int(np.argmin(E_binary)) == rule["GeTe"]
assert C < 2 * (root - d)
print("Binary N=5: E/atom for c=0,1,2,3 (hartree): "
      + ", ".join(f"{x:.4f}" for x in E_binary))
print(f"Binary upper limit on C: {2 * (root - d):.4f} hartree")

# Gaps of the twofold and threefold networks with five and six electrons
gap_6_2, gap_6_3 = gap(2, 6, w), gap(3, 6, w)
gap_5_3, gap_5_2 = gap(3, 5, w), gap(2, 5, w)
gap_5_cubic = gap(3, 5, t)
gap_binary, gap_binary_cubic = gap(3, 5, w, d), gap(3, 5, t, d)
assert gap_6_2 > 0.01 and gap_5_3 > 0.01
assert max(abs(gap_6_3), abs(gap_5_2), abs(gap_5_cubic)) < 1e-9
assert abs(gap_5_3 - 2 * (t - w)) < 1e-9
assert abs(gap_binary - 2 * np.hypot(d, t - w)) < 1e-9
assert abs(gap_binary_cubic - 2 * d) < 1e-9

# Independent Bloch calculation of the repeated strong-weak-weak line
bloch = []
for k in np.linspace(0, np.pi, 201):
    phase = np.exp(1j * k)
    bloch.append(np.linalg.eigvalsh(np.array(
        [[0, t, w * phase.conjugate()], [t, 0, w], [w * phase, w, 0]])))
bloch = np.array(bloch)
assert abs(bloch[:, 2].min() - bloch[:, 1].max() - gap_6_2) < 1e-9

for label, value in (("N=6, twofold", gap_6_2), ("N=6, threefold", gap_6_3),
                     ("N=5, threefold", gap_5_3), ("N=5, twofold", gap_5_2),
                     ("N=5, equal hoppings", gap_5_cubic),
                     ("binary, threefold", gap_binary),
                     ("binary, equal hoppings", gap_binary_cubic)):
    print(f"Gap {label}: {abs(value):.4f} hartree")
print(f"Gap N=6 twofold: {gap_6_2 * HARTREE_EV:.2f} eV")
print(f"Gap N=5 threefold: {gap_5_3 * HARTREE_EV:.2f} eV")
print(f"Gap binary threefold: {gap_binary * HARTREE_EV:.2f} eV")

# Search all bond tallies for four GeTe units with complete octets
units = 4
electrons = units * (val["Ge"] + val["Te"])
tallies = [(gg, gt, tt) for gg, gt, tt in product(range(17), repeat=3)
           if 8 * 2 * units - 2 * (gg + gt + tt) == electrons]
hetero = [q for q in tallies if q[0] == 0 and q[2] == 0]
assert len(hetero) == 1
c_Ge = (2 * hetero[0][0] + hetero[0][1]) / units
c_Te = (2 * hetero[0][2] + hetero[0][1]) / units
assert c_Ge == c_Te == rule["GeTe"]
four_two = [q for q in tallies if 2 * q[0] + q[1] == 4 * units
            and 2 * q[2] + q[1] == 2 * units]
least_GeGe = min(q[0] for q in four_two) / units
assert least_GeGe == 1
print(f"Four GeTe units: electrons {electrons}, bonds {sum(hetero[0])}")
print(f"Only Ge-Te bonds: Ge coordination {c_Ge:g}, Te coordination {c_Te:g}")
print(f"Ge fourfold, Te twofold: least ratio of Ge-Ge bonds to Ge atoms = {least_GeGe:g}")
# An octet with c bonds assigns 8-2c lone electrons plus c bond electrons
for x, c in (("Ge", 3), ("Te", 3), ("Ge", 4), ("Te", 2)):
    formal = val[x] - ((8 - 2 * c) + c)
    print(f"Formal charge of {x} with {c} bonds: {formal:+d} e")

# N2: three bonds but one neighbour
distance = 2.1
mol = gto.M(atom=f"N 0 0 0; N 0 0 {distance}", unit="Bohr",
            basis="sto-3g", verbose=0)
mf = scf.RHF(mol)
mf.conv_tol = 1e-11
mf.kernel()
assert mf.converged
PS = mf.make_rdm1() @ mol.intor("int1e_ovlp")
ao = mol.aoslice_by_atom()
A, B = slice(ao[0, 2], ao[0, 3]), slice(ao[1, 2], ao[1, 3])
bond_order = np.sum(PS[A, B] * PS[B, A].T)
empty = int(np.sum(mf.mo_occ == 0))
N_nitrogen = valence_electrons("N")
assert abs(bond_order - (8 - N_nitrogen)) < 1e-5
assert empty == 8 - N_nitrogen
print(f"N2 distance: {distance} bohr; N valence electrons: {N_nitrogen}")
print(f"N2 RHF/STO-3G Mayer bond order: {bond_order:.4f}")
print(f"N2 empty orbitals in the minimal basis: {empty}")
print(f"N2 neighbours per atom: {mol.natm - 1}")
print("checks complete")
```

Output:

```
Ge valence electrons: 4
As valence electrons: 5
Se valence electrons: 6
Te valence electrons: 6
Se: mean N = 6, bonds per atom = 2
As: mean N = 5, bonds per atom = 3
GeTe: mean N = 5, bonds per atom = 3
Model t = 0.08, w = 0.03, C = 0.04, d = 0.03 hartree; sites: 216
N=5: E/atom for c=0,1,2,3 (hartree): 0.0000, -0.0600, -0.1200, -0.1800
N=6: E/atom for c=0,1,2,3 (hartree): 0.0000, -0.0600, -0.1200, -0.1000
N=7: E/atom for c=0,1,2,3 (hartree): 0.0000, -0.0600, -0.0400, -0.0200
Binary N=5: E/atom for c=0,1,2,3 (hartree): -0.0900, -0.1254, -0.1609, -0.1963
Binary upper limit on C: 0.1109 hartree
Gap N=6, twofold: 0.0617 hartree
Gap N=6, threefold: 0.0000 hartree
Gap N=5, threefold: 0.1000 hartree
Gap N=5, twofold: 0.0000 hartree
Gap N=5, equal hoppings: 0.0000 hartree
Gap binary, threefold: 0.1166 hartree
Gap binary, equal hoppings: 0.0600 hartree
Gap N=6 twofold: 1.68 eV
Gap N=5 threefold: 2.72 eV
Gap binary threefold: 3.17 eV
Four GeTe units: electrons 40, bonds 12
Only Ge-Te bonds: Ge coordination 3, Te coordination 3
Ge fourfold, Te twofold: least ratio of Ge-Ge bonds to Ge atoms = 1
Formal charge of Ge with 3 bonds: -1 e
Formal charge of Te with 3 bonds: +1 e
Formal charge of Ge with 4 bonds: +0 e
Formal charge of Te with 2 bonds: +0 e
N2 distance: 2.1 bohr; N valence electrons: 5
N2 RHF/STO-3G Mayer bond order: 3.0000
N2 empty orbitals in the minimal basis: 3
N2 neighbours per atom: 1
checks complete
```
